# Talbot gaps of a periodic proximity mask

## Statement

**Premises and conventions.** A mask lies in the plane $z=0$. It is infinite, uniform along $y$, and periodic along $x$ with period $p$. A monochromatic plane wave of unit amplitude and vacuum wavelength $\lambda<p$ falls on it at normal incidence. The gap $z\ge 0$ is measured from the exit face of the mask, and the space behind the mask is vacuum.

The following premises define the model.

1. The light is described by a scalar field $U(x,z)\,e^{-i\omega t}$. For $z>0$ it obeys the Helmholtz equation
$$\frac{\partial^2U}{\partial x^2}+\frac{\partial^2U}{\partial z^2}+k^2U=0,\qquad k=\frac{2\pi}{\lambda}.$$
2. The field at the exit face is the mask transmission, a finite Fourier sum
$$U(x,0)=t(x)=\sum_{n=-N}^{N}c_n\,e^{2\pi i n x/p},\qquad N\lambda<p .$$
3. The field has period $p$ in $x$ at every gap, and behind the mask all waves travel toward $+z$. Reflection from the wafer is thereby excluded.
4. The intensity is $I=|U|^2$.

Write
$$s_n=\sqrt{1-\left(\frac{n\lambda}{p}\right)^2},$$
which is the cosine of the angle between the direction of order $n$ and the $z$ axis. The field is said to *repeat* at gap $z$ if $U(x,z)=e^{i\alpha}t(x)$ for all $x$, with a real phase $\alpha$ that does not depend on $x$. The intensity then repeats too.

**Result A, paraxial limit.** Let $\lambda/p\to0$ at fixed $N$, fixed $c_n$ and fixed $z\lambda/p^2$. In this limit the field repeats at the multiples of
$$\boxed{Z_T=\frac{2p^2}{\lambda}}$$
whatever the coefficients $c_n$ are. At $Z_T/2$ it is the mask field shifted sideways by $p/2$.

**Result B, three orders.** Let $c_0\neq0$, let at least one of $c_1,c_{-1}$ be nonzero, and let all other coefficients vanish. Then, without the paraxial limit, the field repeats at a gap $z>0$ if and only if $z$ is a positive multiple of
$$\boxed{Z_1=\frac{\lambda}{1-\sqrt{1-(\lambda/p)^2}}}$$

**Result C, relation between the two.** The gaps satisfy
$$Z_1=\frac{p^2}{\lambda}(1+s_1),\qquad Z_T-Z_1=\frac{\lambda}{1+s_1},\qquad \frac{\lambda}{2}<Z_T-Z_1<\lambda .$$
The paraxial formula thus overestimates the first three-order gap by more than half a wavelength and by less than one wavelength.

**Result D, intensity.** For a three-order mask with real, nonzero coefficients $c_0=a$ and $c_1=c_{-1}=b$,
$$I(x,z)=a^2+2b^2+4ab\cos\!\left(\frac{2\pi z}{Z_1}\right)\cos\!\left(\frac{2\pi x}{p}\right)+2b^2\cos\!\left(\frac{4\pi x}{p}\right).$$

## Proof

### Step 1. Propagation of one order

By premise 3 the field at each gap can be expanded in the harmonics of the period:
$$U(x,z)=\sum_n u_n(z)\,e^{2\pi i n x/p}.$$
Insertion into the Helmholtz equation and comparison of the coefficients of each harmonic give
$$u_n''+\left[k^2-\left(\frac{2\pi n}{p}\right)^2\right]u_n=0 .$$
Since $2\pi/p=k\lambda/p$, the bracket equals $k^2\left[1-(n\lambda/p)^2\right]=k^2s_n^2$. For $|n|\le N$ the premise $N\lambda<p$ makes $s_n$ real and positive, so the general solution is a sum of $e^{iks_nz}$ and $e^{-iks_nz}$.

With the time factor $e^{-i\omega t}$, the first exponential travels toward $+z$ and the second toward $-z$. Premise 3 removes the second. The value at the exit face fixes the amplitude, $u_n(0)=c_n$. For $|n|>N$ this value is zero, and the outgoing condition, which also excludes growth with $z$, leaves no field in those harmonics. Hence
$$U(x,z)=\sum_{n=-N}^{N}c_n\,e^{iks_nz}\,e^{2\pi i n x/p}.$$

### Step 2. The condition for a repeat

Take out the phase of the zero order, for which $s_0=1$:
$$U(x,z)=e^{ikz}\sum_{n=-N}^{N}c_n\,e^{-i\varphi_n(z)}\,e^{2\pi i n x/p},\qquad \varphi_n(z)=kz(1-s_n).$$
The quantity $\varphi_n$ is the phase by which order $n$ lags behind the zero order.

Suppose that $c_0\ne0$ and that the field repeats at gap $z$. Fourier coefficients are unique, so the equation $U(x,z)=e^{i\alpha}t(x)$ holds for all $x$ if and only if
$$c_n\,e^{ikz-i\varphi_n(z)}=c_n\,e^{i\alpha}\qquad\text{for every } n .$$
For $n=0$ this says $e^{i\alpha}=e^{ikz}$. For every other order with $c_n\neq0$ it then says $e^{-i\varphi_n}=1$. Since $\varphi_n=2\pi z(1-s_n)/\lambda$, the condition is
$$\frac{z(1-s_n)}{\lambda}\ \text{is an integer for every } n \text{ with } c_n\ne0 .$$
Conversely, if this condition holds, every order regains its phase relative to the zero order, and the field repeats.

### Step 3. Three orders

The orders $+1$ and $-1$ have the same $s_1$, because $s_n$ depends on $n^2$. The condition of Step 2 therefore reduces to one equation,
$$\frac{z(1-s_1)}{\lambda}=m,\qquad m=1,2,3,\dots$$
for positive gaps. Its solutions are $z=m\lambda/(1-s_1)=mZ_1$, which is Result B. No expansion of the square root has been used.

The lag can now be written as
$$\varphi_1(z)=\frac{2\pi z}{Z_1}.$$
At $z=Z_1/2$ it equals $\pi$, so both first orders change sign relative to the zero order. Since $e^{2\pi i(\pm1)(x-p/2)/p}=-e^{\pm2\pi i x/p}$, the field there is $e^{ikz}\,t(x-p/2)$. This is the mask field shifted by half a period.

### Step 4. The paraxial limit

Put $v=n\lambda/p$, so that $s_n^2=1-v^2$. Then
$$(1-s_n)^2=1-2s_n+s_n^2=2(1-s_n)-v^2 ,$$
and therefore
$$1-s_n=\frac{v^2}{2}+\frac{(1-s_n)^2}{2}.$$
Multiplication by $kz=2\pi z/\lambda$ splits the lag into a paraxial part and a remainder:
$$\varphi_n(z)=\frac{\pi n^2\lambda z}{p^2}+\frac{\pi z}{\lambda}(1-s_n)^2 .$$

Let $z=\zeta p^2/\lambda$ with $\zeta$ fixed. From $(1-s_n)(1+s_n)=v^2$ follows $1-s_n=v^2/(1+s_n)$, and the remainder becomes
$$\rho_n=\pi\zeta\,\frac{p^2}{\lambda^2}\,\frac{v^4}{(1+s_n)^2}
=\pi\zeta\,\frac{n^4}{(1+s_n)^2}\left(\frac{\lambda}{p}\right)^2 .$$
Because $s_n>0$, it obeys $0\le\rho_n\le\pi\zeta n^4(\lambda/p)^2$.

Two phase factors with real phases differ by no more than the difference of the phases, $|e^{-i\beta}-e^{-i\gamma}|\le|\beta-\gamma|$. The omission of all remainders hence changes the field at any $x$ by at most
$$\pi\zeta\left(\frac{\lambda}{p}\right)^2\sum_{n=-N}^{N}n^4|c_n| .$$
The sum is finite and fixed, so this bound tends to zero with $\lambda/p$. In the paraxial limit the field is therefore
$$U\to e^{ikz}\sum_{n=-N}^{N}c_n\,e^{-i\pi\zeta n^2}\,e^{2\pi i n x/p},$$
in the sense that the difference of the two sides vanishes uniformly in $x/p$.

For $\zeta=2m$ each factor $e^{-i\pi\zeta n^2}=e^{-2\pi i m n^2}$ equals 1. The sum is then $t(x)$, and the gap is $2mp^2/\lambda=mZ_T$. If $c_0$ and at least one of $c_{\pm1}$ are nonzero, the first order demands $e^{-i\pi\zeta}=1$. No smaller positive $\zeta$ than 2 meets this demand, so $Z_T$ is then the first repeat.

For $\zeta=1$ the factors are $e^{-i\pi n^2}=(-1)^{n^2}=(-1)^n$, since $n^2$ and $n$ are both even or both odd. The same signs arise when $x$ is replaced by $x-p/2$. The field at $Z_T/2$ is thus the mask field shifted by half a period. This completes Result A.

### Step 5. The difference between the gaps

Multiply the numerator and denominator of $Z_1$ by $1+s_1$ and use $1-s_1^2=\lambda^2/p^2$:
$$Z_1=\frac{\lambda(1+s_1)}{1-s_1^2}=\frac{p^2}{\lambda}(1+s_1).$$
Subtraction from $Z_T=2p^2/\lambda$ gives
$$Z_T-Z_1=\frac{p^2}{\lambda}(1-s_1)=\frac{p^2}{\lambda}\,\frac{\lambda^2/p^2}{1+s_1}=\frac{\lambda}{1+s_1}.$$
For $\lambda<p$ the cosine satisfies $0<s_1<1$. The denominator lies between 1 and 2, which yields the bounds in Result C. At the $m$th repeat the difference is $m$ times as large.

### Step 6. The intensity

With $c_0=a$ and $c_1=c_{-1}=b$, the two first orders combine into a cosine:
$$U=e^{ikz}\left[a+2b\,e^{-i\varphi_1}\cos\!\left(\frac{2\pi x}{p}\right)\right].$$
For real $a$ and $b$ the squared modulus is
$$I=a^2+4ab\cos\varphi_1\cos\!\left(\frac{2\pi x}{p}\right)+4b^2\cos^2\!\left(\frac{2\pi x}{p}\right).$$
The identity $2\cos^2\theta=1+\cos2\theta$ and $\varphi_1=2\pi z/Z_1$ turn this into Result D.

The gap enters through the fundamental, the term of period $p$. Its amplitude returns to the value at the mask if and only if $\cos(2\pi z/Z_1)=1$. The intensity of this mask therefore repeats at the multiples of $Z_1$ and at no other gap. $\blacksquare$

## Consequences

**Loss of the fundamental.** At $z=Z_1/4$ the cosine in $z$ vanishes. What remains is
$$I=a^2+2b^2+2b^2\cos\!\left(\frac{4\pi x}{p}\right),$$
a pattern of period $p/2$.

**Gap tolerance.** Let the fundamental be required to keep at least a fraction $\eta$ of its amplitude at the mask, with $0<\eta<1$. Near a repeat, put $z=mZ_1+\delta$ with $|\delta|\le Z_1/2$. The requirement is $\cos(2\pi\delta/Z_1)\ge\eta$. The cosine falls monotonically as its argument grows from 0 to $\pi$, so the requirement is equivalent to
$$|\delta|\le\delta_\eta=\frac{Z_1}{2\pi}\arccos\eta .$$

**Sensitivity to wavelength and period.** Differentiation of $\ln Z_1=2\ln p-\ln\lambda+\ln(1+s_1)$ at fixed $p$, with $\lambda\,\partial s_1/\partial\lambda=-(1-s_1^2)/s_1$, gives
$$\frac{\partial\ln Z_1}{\partial\ln\lambda}=-1-\frac{1-s_1}{s_1}=-\frac{1}{s_1}.$$
If $p$ and $\lambda$ are scaled by the same factor, $Z_1$ is scaled by that factor as well. The two logarithmic derivatives therefore add up to 1, and
$$\frac{\partial\ln Z_1}{\partial\ln p}=1+\frac{1}{s_1}.$$

**Higher orders.** At the gap $Z_1$ the lag of order $n$ is $2\pi r_n$, with
$$r_n=\frac{1-s_n}{1-s_1}=n^2\,\frac{1+s_1}{1+s_n},\qquad r_n-n^2=n^2\,\frac{s_1-s_n}{1+s_n}.$$
For $n\ge2$ one has $s_n<s_1$, hence $r_n>n^2$. If nonzero orders $\pm2$ are added to the three-order mask, the field repeats at $Z_1$ if and only if $r_2$ is an integer.

**A mask without zero order.** If $c_1$ and $c_{-1}$ are the sole nonzero coefficients, both orders carry the same factor $e^{iks_1z}$. Then $U(x,z)=e^{iks_1z}\,t(x)$, and the intensity is the same at every gap. The zero order is what creates the discrete Talbot gaps of the three-order mask.

## Numerical illustration

A model mask has the period $p=$ 100 nm and is lit by X-rays of wavelength $\lambda=$ 1 nm. Its assumed coefficients are $a=$ 0.5 and $b=$ 0.25, and all orders beyond the first vanish.

The paraxial gap is $Z_T=2p^2/\lambda=$ 20000.0 nm. The three-order formula gives $Z_1=$ 19999.5 nm. The difference $\lambda/(1+s_1)$ is 0.500 nm. At the gap $Z_T$ the first orders have passed the exact repeat by a phase of $2\pi(Z_T-Z_1)/Z_1=$ 1.57 × 10⁻⁴ rad.

Result D gives these intensities, relative to the incident wave:

| Gap | $z$ in nm | $I$ at $x=0$ | $I$ at $x=p/2$ |
|---|---|---|---|
| $0$ | 0 | 1.00 | 0 |
| $Z_1/4$ | 4999.9 | 0.50 | 0.50 |
| $Z_1/2$ | 9999.7 | 0 | 1.00 |
| $Z_1$ | 19999.5 | 1.00 | 0 |

The bright and dark lines trade places at half the repeat gap and return at the full one.

For a required fraction $\eta=$ 0.9 of the fundamental, the gap may deviate from $Z_1$ by $\delta_\eta=$ 1436 nm to either side. The difference between $Z_T$ and $Z_1$ is smaller than this tolerance, so a wafer set to the paraxial gap meets the requirement. A change of the period by 1 nm moves $Z_1$, to first order, by $(1+1/s_1)Z_1\,\Delta p/p=$ 400 nm, which also lies within $\delta_\eta$.

If nonzero orders $\pm2$ were added to the mask, their lag at $Z_1$ would exceed four full turns by $2\pi(r_2-4)=$ 0.00189 rad. Here $r_2$ lies strictly between 4 and 5, so the field of that extended mask would not repeat at $Z_1$.